# Why the ZA branch of a MoS₂ layer is quadratic, and where it stops being so

**In short.** Rotational invariance ties the $q^2$ term of the flexural (ZA) branch to the in-plane tension $\tau$. In a layer of finite thickness the second moment of $\Phi_{zz}$ does not vanish by itself. In-plane mixing cancels it.

## The sum rule

Let $\Phi_{\alpha\beta}(ij)=\partial^2U/\partial u_{i\alpha}\partial u_{j\beta}$, with finite range, $x_{ij}=x_i-x_j$, and $A$ the cell area. The layer lies in the $xy$ plane, every atom is force-free, and $\tau$ is a force per length, positive for tension.

Compare two uniform deformations: the tilt $u_z=\gamma x$ and the shear $u_x=\gamma z$. The energy depends on the deformation gradient $F$ through $F^TF$ alone, because rotations cost nothing. The two matrices $F^TF$ differ by $\gamma^2$ in $xx$ and $-\gamma^2$ in $zz$. The free surfaces carry no $zz$ stress, so per cell the tilt costs $A\tau\gamma^2/2$ more than the shear.

Translational invariance turns each harmonic energy into $-\frac14\sum\Phi\,(u_i-u_j)^2$, hence

$$\sum_{i\in\text{cell}}\sum_j\left[\Phi_{zz}(ij)\,x_{ij}^2-\Phi_{xx}(ij)\,z_{ij}^2\right]=-2A\tau .$$

- **Flat layer.** All $z_{ij}=0$, so zero tension gives $\sum\Phi_{zz}x_{ij}^2=0$. For graphene with four neighbour shells this reads $\phi_1+6\phi_2+4\phi_3+14\phi_4=0$, and the bending rigidity is $\kappa=\sum\Phi_{zz}x_{ij}^4/(4!\,A)$.
- **Thick layer.** At fixed $\Phi_{xx}$ the second sum grows as thickness squared, and it must be kept.

## A minimal model with mixing

Take waves normal to the close-packed rows, with row spacing $d=\sqrt3a/2$. Each row has a height $w$ and a tilt $\varphi$ of its S–Mo–S units, with $u_x=-z\varphi$. The energy per area is

$$\tfrac12G\left(\tfrac{\Delta w}{d}-\bar\varphi\right)^2+\tfrac12\kappa\left(\tfrac{\Delta\varphi}{d}\right)^2+\tfrac12\tau\left(\tfrac{\Delta w}{d}\right)^2 ,$$

where $\Delta$ is the difference and the bar the mean over neighbouring rows. With mass density $\rho$, rotary inertia $\rho r^2$, $Q=(2/d)\sin(qd/2)$ and $C=\cos(qd/2)$,

$$\left[(G+\tau)Q^2-\rho\omega^2\right]\left[GC^2+\kappa Q^2-r^2\rho\omega^2\right]=G^2Q^2C^2 .$$

The ZA branch is the lower root. The $zz$ entry alone starts as $(G+\tau)q^2$; mixing removes $Gq^2$. At $\tau=0$ the fourth moment of $\Phi_{zz}$ would give a "rigidity" $-Gd^2/12$, which is not $\kappa$.

## Dimensional analysis and regimes

With $\ell=\sqrt{\kappa/G}$, the combination $\rho\omega^2\ell^2/G$ depends on $q\ell$, $\tau/G$, $r/\ell$ and $d/\ell$. Define $\Lambda^2=\ell^2+r^2-d^2/12$, positive for the parameters below, and $q_\tau=\sqrt{\tau/\kappa}$. Expanding the secular equation gives:

| Regime | $\rho\omega^2$ with leading correction |
|---|---|
| $q\ll q_\tau$ | $\tau q^2+[\kappa-\tau(r^2+d^2/12)]q^4$ |
| $q_\tau\ll q\ll1/\Lambda$ | $\kappa q^4[1+(q_\tau/q)^2-\Lambda^2q^2]$ |
| $G\ll\kappa Q^2$, $r^2G\ll\kappa$, $\tau=0$ | $GQ^2-G^2C^2/\kappa$ |
| $p=\pi/d-q\to0$, $r<\ell$, $\tau=0$ | $\frac{4G}{d^2}\left[1-\left(\frac{pd}{2}\right)^2\left(1+\frac{d^2}{4(\ell^2-r^2)}\right)\right]$ |

**Tension.** The two corrections in the second row cancel at $q_*=\sqrt{q_\tau/\Lambda}$, the centre of the quadratic window on a logarithmic scale. The window closes when $\tau$ reaches the order of $\kappa/\Lambda^2$. For small compression, $\omega^2<0$ below about $\sqrt{|\tau|/\kappa}$.

**Shear stiffness.** Large $G$ sends $\ell$ to zero, leaving inertia and row spacing in $\Lambda^2$. Tilt stiffness passes from shear to bending where $GC^2=\kappa Q^2$, at $q_s=(2/d)\arctan(d/2\ell)$.

**Thickness.** Let the two S planes, a distance $h$ apart, carry a share $f$ of the layer stiffness $C_{2D}$. Then $\kappa=fC_{2D}h^2/4$. An additional flat-layer rigidity $\kappa_0$ would add $\kappa_0q^4$ and dominate for $h<2\sqrt{\kappa_0/(fC_{2D})}$. For an assumed $\kappa_0$ of 1 eV this crossover is at 0.936 Å. Below, $\kappa_0=0$.

## Numbers for MoS₂

Compiled values are $a$ = 3.16 Å and $c$ = 12.294 Å (arXiv:1605.07067), and $C_{11}$ = 238 GPa (Guerrero 2021). The model takes $C_{2D}=C_{11}c/2$, since the 2H cell holds two layers. Assumed parameters are $h$ = 3.1 Å, $f$ = 0.5, $G$ = 80 N/m and $\tau$ = 0.1 N/m. The masses are 95.95 amu for Mo and 32.06 amu for S, with $r^2=m_Sh^2/[2(m_{Mo}+2m_S)]$.

| Model quantity | Value |
|---|---|
| $\kappa$ | 11.0 eV |
| $\ell$, $r$, $\Lambda$ | 1.48, 0.981, 1.59 Å |
| $q_\tau$ | 0.239 nm⁻¹ |
| $q_*$ | 1.22 nm⁻¹ |
| $q_s$ | 5.45 nm⁻¹ |
| zone edge $\pi/d$ | 11.5 nm⁻¹ |
| $\omega$ at $q$ = 1 nm⁻¹ | 0.768 rad/ps |
| $\omega$ at the zone edge | 37.3 rad/ps |

## What this means for fitted force constants

A relative error $\epsilon$ in the second moment of $\Phi_{zz}$, at $\tau=0$, acts as a false tension $\epsilon G$. An assumed $\epsilon$ of 0.01 gives 0.800 N/m, more than the tension assumed above, and a false linear branch below about 0.675 nm⁻¹. With the opposite sign, the frequencies there are imaginary.

Imposing the flat-layer rule on this thick layer means $\epsilon=-1$: the mixing stays uncompensated and $\rho\omega^2\to-Gq^2$. The constraint must therefore include the $\Phi_{xx}z_{ij}^2$ sum.